# Why an indium atom in GaAs keeps long bonds

**Problem.** One Ga atom in a large GaAs crystal is replaced by In. The ideal bond lengths are $d_G=0.245$ nm for Ga-As and $d_I=0.262$ nm for In-As, so the mismatch is $\Delta=d_I-d_G=0.017$ nm. The energy is that of the Keating valence force field,

$$E=\sum_{\rm bonds}\frac{3\alpha}{8d^2}(r^2-d^2)^2+\sum_{\rm angles}\frac{3\beta}{8dd'}\left(\mathbf r\cdot\mathbf r'+\frac{dd'}{3}\right)^2 ,$$

with each bond and each angle counted once. In an angle term, $\mathbf r$ and $\mathbf r'$ are the two bond vectors leaving the central atom, and $d,d'$ are their ideal lengths. The term vanishes when both bonds have their ideal lengths and meet at the tetrahedral angle, whose cosine is $-1/3$. Rough typical constants are

- GaAs: $\alpha_G=41$ N/m, $\beta_G=9$ N/m;
- InAs: $\alpha_I=35$ N/m, $\beta_I=5.5$ N/m;
- In-As-Ga angles: the mean bending constant, $\beta_m=7.25$ N/m.

Find the relaxed In-As length $r$ at zero temperature. Is it closer to $d_G$ or to $d_I$? A convenient measure is

$$\varepsilon=\frac{r-d_G}{\Delta},$$

which is 0 at the GaAs length and 1 at the InAs length. The dividing value is $1/2$.

## A tempting solution

Each As neighbour of In has one In-As bond and three Ga-As bonds. Let it move outward from In by $u$. One spring wants $u=\Delta$ and three want $u=0$, so per As atom

$$E=\tfrac32\alpha_I(u-\Delta)^2+3\cdot\tfrac32\alpha_G u^2 .$$

Setting the derivative to zero gives

$$\varepsilon=\frac u\Delta=\frac{\alpha_I}{\alpha_I+3\alpha_G}=\frac{35}{35+123}=0.22 .$$

The In-As length would be 0.249 nm, close to that of GaAs: three host bonds outvote one.

## Where it fails

The three host bonds do not lie along the displacement. Let $\mathbf n$ be the unit vector from In to the As atom, and $\mathbf g$ the vector from that As to one of its Ga neighbours. The As-to-In vector is $-d_G\mathbf n$ before relaxation. The tetrahedral angle requires $\mathbf g\cdot(-d_G\mathbf n)=-d_G^2/3$, hence $\mathbf g\cdot\mathbf n=d_G/3$. After the displacement,

$$|\mathbf g-u\mathbf n|^2=d_G^2-\tfrac23 d_Gu+u^2 ,$$

so to first order the back bond shortens by $u/3$, not $u$. Its energy carries a factor $1/9$, and the three together resist like one third of a bond:

$$\varepsilon=\frac{\alpha_I}{\alpha_I+\alpha_G/3}=\frac{35}{35+13.7}=0.72 .$$

The vote is reversed. This corrected estimate is still incomplete, because it omits bond bending and holds the Ga atoms still. These two omissions act in opposite directions here, so both must be evaluated.

## The right solution: first a frozen cage

Move the four As atoms outward by $u$ and hold every other atom. Keep terms of second order in $u$ and $\Delta$.

**In-As bonds and angles at In.** Put $x=u-\Delta$, the stretch from the ideal length. Since $r^2-d_I^2\simeq2d_Ix$, each bond costs $\tfrac32\alpha_Ix^2$, and four cost $6\alpha_Ix^2$. The angles at In stay tetrahedral, so the bracket in the angle term is

$$-\frac{r^2}{3}+\frac{d_I^2}{3}\simeq-\frac{2d_Ix}{3}.$$

Each angle costs $\frac{3\beta_I}{8d_I^2}\cdot\frac{4d_I^2x^2}{9}=\beta_Ix^2/6$, and six cost $\beta_Ix^2$. Together,

$$A(u-\Delta)^2,\qquad A=6\alpha_I+\beta_I=215.5\ \text{N/m}.$$

**Back bonds.** Twelve bonds shorten by $u/3$: $12\cdot\tfrac32\alpha_G\,u^2/9=2\alpha_Gu^2$.

**Ga-As-Ga angles.** For two back bonds,

$$(\mathbf g_1-u\mathbf n)\cdot(\mathbf g_2-u\mathbf n)+\frac{d_G^2}{3}\simeq-\frac{2d_Gu}{3}.$$

Each of the twelve angles costs $\beta_Gu^2/6$, in total $2\beta_Gu^2$.

**Angles at the Ga atoms.** The Ga-to-As vector changes from $-\mathbf g$ to $-\mathbf g+u\mathbf n$. Its product with another bond $\mathbf h$ of that Ga changes by $u\,\mathbf n\cdot\mathbf h$. By tetrahedral symmetry, $(\mathbf n\cdot\mathbf h)^2$ summed over all four bonds is $4d_G^2/3$. The bond to the moving As contributes $d_G^2/9$, which leaves $11d_G^2/9$ for the other three. The twelve Ga atoms are distinct, so the cost is

$$12\cdot\frac{3\beta_G}{8d_G^2}\cdot\frac{11d_G^2u^2}{9}=\frac{11}{2}\beta_Gu^2 .$$

**In-As-Ga angles.** The bond vectors leaving As are $-(d_G+u)\mathbf n$ and $\mathbf g-u\mathbf n$. Therefore

$$-(d_G+u)\left(\frac{d_G}{3}-u\right)+\frac{d_Gd_I}{3}\simeq\frac{d_G(\Delta+2u)}{3}.$$

To leading order $d_I$ may be replaced by $d_G$ in the prefactor. Twelve angles then cost

$$12\cdot\frac{3\beta_m}{8d_G^2}\cdot\frac{d_G^2(\Delta+2u)^2}{9}=\frac{\beta_m}{2}(\Delta+2u)^2=2\beta_mu^2+2\beta_mu\Delta+\frac{\beta_m}{2}\Delta^2 .$$

The total has the form

$$E=A(u-\Delta)^2+ku^2+2mu\Delta+c\Delta^2, \tag{1}$$

where the frozen cage has

$$k_0=2\alpha_G+\tfrac{15}{2}\beta_G+2\beta_m=82+67.5+14.5=164\ \text{N/m},\qquad m_0=\beta_m=7.25\ \text{N/m}.$$

Setting $dE/du=0$ gives $A(u-\Delta)+ku+m\Delta=0$, or

$$\boxed{\varepsilon=\frac{A-m}{A+k}} \tag{2}$$

For the frozen cage, $\varepsilon=208.25/379.5=0.55$. Bending has lowered the result from the stretching-only value of 0.72, but it remains above one half.

## Letting the host relax

Now let all outer atoms adjust. In the harmonic regime their best displacements are linear in $u$ and $\Delta$. Substituting them back leaves an energy of form (1), with new $k$, $m$ and $c$. At $\Delta=0$, the frozen positions are one of the choices open to the outer atoms, so minimization cannot raise the energy: $k\le k_0$. This argument gives no such bound on $m$.

The new coefficients follow from a periodic 216-atom cell held at the GaAs lattice constant. Remove the In-As bonds and the angles at In, impose very small $u$ and $\Delta$, and minimize over the outer atoms. The energy at $\Delta=0$ gives $k$, and the cross term gives $m$:

$$k=96.0\ \text{N/m},\qquad m=5.0\ \text{N/m},\qquad \varepsilon=\frac{215.5-5.0}{215.5+96.0}=0.676 .$$

A direct relaxation of all atoms at very small mismatch also gives 0.676. The yielding host lowers $k$ by about 40% from its frozen value, and this raises $\varepsilon$.

From (2), $\varepsilon>1/2$ means $2A-2m>A+k$, that is

$$A>k+2m .$$

Here $215.5>106.0$. With the bending constants held fixed, equality occurs at

$$\alpha_I=\frac{106.0-5.5}{6}=16.8\ \text{N/m}.$$

In-As stretching would have to be about half as stiff as assumed before the bond reached the midpoint. At this $\alpha_I$ and the actual mismatch, full relaxation gives 0.494, so nonlinearity shifts the threshold slightly. These harmonic values belong to the 216-atom cell. With 1728 atoms, $k$ falls to 93.9 N/m, $\varepsilon$ is 0.68 and the threshold is 16.4 N/m.

In the opposite limit, $\alpha_I\to\infty$, equation (2) gives $\varepsilon\to1$: a rigid In-As bond keeps its own length.

## The actual mismatch and an isolated impurity

The full Keating energy is a polynomial in the coordinates, so its first and second derivatives are available in closed form. Newton's method then relaxes all atoms without the harmonic approximation. Two boundary conditions are useful: a cell fixed at the GaAs lattice constant, and a cell whose volume relaxes to zero pressure.

| Atoms | $\varepsilon$, fixed cell | $\varepsilon$, zero pressure |
|---|---|---|
| 64 | 0.662 | 0.691 |
| 216 | 0.677 | 0.686 |
| 512 | 0.680 | 0.684 |

The two sequences approach each other from opposite sides. Extrapolating the two largest cells linearly in $1/N$, with $N$ the number of atoms, gives 0.682 for both. Hence

$$r=0.245+0.682\times0.017=0.2566\ \text{nm}.$$

This is 0.0054 nm from the InAs length and 0.0116 nm from the GaAs length. **Within this model, the In-As bond is closer to bulk InAs.**

The 512-atom fixed cell shows how the mismatch is accommodated. The Ga-As back bonds shorten by 0.0011 nm, to 0.2439 nm. The nearest Ga atoms move away from In by 0.0031 nm, and the In-As-Ga angle falls from 109.5° to 107.3°. Relaxation reduces the strain energy from 0.37 to 0.13 eV.

With these stretching constants, the result depends on soft bending. If each compound's $\beta$ is raised to equal its $\alpha$, with $\beta_m$ again the mean, the 216-atom fixed cell gives $\varepsilon=0.36$. The bond would then be closer to GaAs. Tetrahedral geometry alone does not guarantee the result.

## How far the number can be trusted

The constants can be checked against the bulk modulus $B$. Under a uniform linear strain $e$ of a pure compound, every bond stretches by $ed$. The four bonds and twelve angles per formula unit then cost $(6\alpha+2\beta)d^2e^2$. Setting this equal to $\tfrac92Be^2$ times the volume per formula unit, $16d^3/(3\sqrt3)$, gives $B=\sqrt3(3\alpha+\beta)/(12d)$. This is 78 GPa for GaAs and 61 GPa for InAs, near the measured sizes of roughly 75 and 60 GPa. It tests mainly $\alpha$: doubling $\beta$ would change $B$ by only 5 to 7%. The bending constants are better tested by the elastic-constant difference $C_{11}-C_{12}$, which in this model is $\sqrt3\beta/d$. This gives 64 GPa for GaAs and 36 GPa for InAs, near the measured sizes of roughly 65 and 38 GPa. Two constants cannot fit all three cubic elastic constants: $C_{44}$, with internal relaxation, comes out at 52 GPa for GaAs and 31 GPa for InAs, below the measured sizes of roughly 59 and 40 GPa. The following variations use the 216-atom fixed cell, whose reference value is 0.677.

- **Uncertain force constants.** Raising both GaAs constants by 20% and lowering both InAs constants by 20% gives 0.58. Ionic charges are not treated separately, and this variation is not a calculation of their effect.
- **Anharmonic bonds.** Replace the stretching force by the Morse form $(3\alpha/a)e^{-ax}(1-e^{-ax})$, where $x$ is the stretch and $a=15$ nm$^{-1}$ is a rough decay constant. The initial stiffness is unchanged, and $\varepsilon$ becomes 0.71.
- **Temperature.** The classical harmonic fluctuation of one In-As length at 300 K is 0.006 nm rms, about a third of the mismatch. This is a spread, not an error of that size in the mean length. Vibration across the bond does lengthen the mean distance, but only by about 0.0004 nm at 300 K, or 2% of the mismatch. With a rough expansion coefficient of $6\times10^{-6}$ K$^{-1}$, heating by 100 K moves the mean positions of neighbouring Ga and As atoms apart by 0.00015 nm. Near room temperature, vibration across the bond adds about 0.0001 nm to the mean Ga-As length, so the total is between 1% and 2% of the mismatch.

X-ray absorption measurements on dilute In in GaAs put the In-As length near 0.259 nm, or $\varepsilon$ of roughly 0.8. The model gives the right side of the midpoint, but its number is low by about 0.1 in $\varepsilon$.

In an InGaAs alloy with tens of percent In, the isolated-impurity assumption fails. For an alloy free to expand, a simple estimate joins the dilute value to $\varepsilon=1$ in pure InAs: $\varepsilon\simeq0.68+0.32x$, where $x$ is now the In fraction of the cation sites. At $x=0.2$ this gives about 0.74. It is an interpolation, not a relaxation of a random alloy, and it does not apply to a layer clamped to a GaAs substrate.
